**Surface-potential variance from random interface charges**

**Statement**

Point charges of magnitude q sit at random on the interface between a semiconductor and a gate dielectric. They make the surface potential ψ vary from place to place. Let N be their number per unit area, and let ψ be resolved down to a lateral length λ. Write

ε = ε_s + ε_ox, C = C_ox + C_s + C_it, X = ε/(λC).

Here ε_s and ε_ox are the permittivities of semiconductor and dielectric. C_ox, C_s and C_it are the capacitances per unit area of the dielectric, the depletion layer and the interface traps. The variance of ψ is

(1) σ² = N ∫ d²k/(2π)² |φ_k|², taken over k < 1/λ,

(2) φ_k = q / [ε_s k coth(kW) + ε_ox k coth(kd) + C_it],

where d is the dielectric thickness and W the depletion width. For X ≥ 1 it obeys

(3) σ² = [q²N/(2πε²)] (ln X + δ), with −1 < δ < 1/2.

Hence, for X → ∞,

(4) σ² ≈ [q²N/(2πε²)] ln[(ε_s + ε_ox)/(λ(C_ox + C_s + C_it))],

in the sense that the ratio of the two sides tends to 1.

If ψ is also Gaussian, the mean carrier density in weak inversion exceeds that of a uniform interface with the same mean surface potential by the factor

(5) ⟨n⟩/n₀ = exp[(qσ/k_BT)²/2].

**Conventions and premises**

SI units are used, and q > 0 is the elementary charge. The interface is the plane z = 0. The dielectric fills −d < z < 0 and the semiconductor z > 0. A vector r lies in the interface, k is a wavevector in that plane, and k also denotes its length. The transform pair is

f_k = ∫ d²r f(r) exp(−ik·r), f(r) = ∫ d²k/(2π)² f_k exp(ik·r).

The premises are:

1. The gate is an equipotential plane at z = −d, and the dielectric contains no charge.
2. The semiconductor is p-type and uniformly doped, with its dopant charge smeared out. It is depleted for 0 < z < W and neutral beyond. The charge of the mobile carriers in the channel is left out of the electrostatics.
3. The interface traps share one Fermi level and have a density D_it per area and energy that does not depend on energy.
4. The random charges are fixed, and their positions form a Poisson process of density N.
5. Deviations from the state with uniformly smeared interface charge are treated to first order.
6. The surface potential that the carriers follow contains the Fourier components with k < 1/λ. This defines λ.
7. For (5), the deviation of ψ from its mean is Gaussian, and the local carrier density follows a Boltzmann factor.

**Step 1: the potential of one charge**

Let φ(r, z) be the change of potential caused by one charge q at r = 0, z = 0. Its transform in the plane is φ_k(z), and φ_k means φ_k(0).

The gate potential is fixed, so φ_k(−d) = 0.

The condition at the depletion edge follows from the unperturbed potential

ψ₀(z) = (qN_A/2ε_s)(W − z)²,

where N_A is the acceptor density. A perturbation moves the edge to W + η(r). At the new edge the total potential must equal that of the neutral bulk, which is zero. To first order this reads

φ(r, W) + ψ₀′(W) η(r) = 0.

Since ψ₀′(W) = 0, it follows that φ_k(W) = 0.

Inside both layers the perturbation adds no volume charge, so Laplace's equation gives φ_k″(z) = k²φ_k(z). The solutions that meet the two conditions and are continuous at z = 0 are

φ_k(z) = φ_k sinh[k(z + d)]/sinh(kd) for −d < z < 0,

φ_k(z) = φ_k sinh[k(W − z)]/sinh(kW) for 0 < z < W.

A local rise φ of the potential lowers the trap levels by qφ relative to the Fermi level. This fills qφD_it further traps per area, which changes the interface charge by −C_it φ with C_it = q²D_it. The transform of the point charge is q. Gauss's law at the interface therefore reads

−ε_s φ_k′(0⁺) + ε_ox φ_k′(0⁻) = q − C_it φ_k.

The solutions above have the slopes φ_k′(0⁺) = −k coth(kW) φ_k and φ_k′(0⁻) = k coth(kd) φ_k. Inserting them gives

[ε_s k coth(kW) + ε_ox k coth(kd) + C_it] φ_k = q,

which is (2). Call the bracket D(k). For k → 0, k coth(kd) → 1/d and k coth(kW) → 1/W, so

D(0) = ε_ox/d + ε_s/W + C_it = C_ox + C_s + C_it = C.

This identifies C_ox = ε_ox/d and C_s = ε_s/W.

**Step 2: the variance of a Poisson sum**

From here on φ(r) denotes the potential of one charge at z = 0 with the components k ≥ 1/λ removed. Its transform is bounded on a disc of finite radius, so φ is square integrable.

Take first the charges inside a finite region S of area A. Their number M is Poisson distributed with mean NA. For given M, their positions r_i are independent and uniform in S. The potential at the origin is the sum of φ(−r_i) = φ(r_i), because φ depends on distance alone. One term has the moments

μ₁ = (1/A) ∫_S φ d²r, μ₂ = (1/A) ∫_S φ² d²r.

For given M the sum has mean Mμ₁ and variance M(μ₂ − μ₁²). The law of total variance adds the mean of the conditional variance to the variance of the conditional mean. Since M has both mean and variance NA,

Var ψ = NA(μ₂ − μ₁²) + NA μ₁² = NA μ₂ = N ∫_S φ² d²r.

Now let S grow to the whole plane. Parseval's theorem turns the integral into

σ² = N ∫ φ² d²r = N ∫ d²k/(2π)² |φ_k|²,

with k < 1/λ. This is (1).

If charges +q and −q occur as independent Poisson processes with densities N₊ and N₋, their variances add. The sign drops out of φ², so N = N₊ + N₋ is the total density, not the net one.

**Step 3: bounds on the integral**

The integrand depends on the length of k alone, so d²k = 2πk dk and

(6) σ² = (q²N/2π) ∫₀^(1/λ) k dk / D(k)².

For x > 0 three inequalities hold:

- x coth x > 1. The function x cosh x − sinh x vanishes at x = 0 and has the positive derivative x sinh x.
- x coth x > x, because coth x > 1.
- x coth x < 1 + x. Indeed x coth x − x = 2x/(e^(2x) − 1), and e^(2x) > 1 + 2x.

Write D(k) = C_ox (kd) coth(kd) + C_s (kW) coth(kW) + C_it, and note that C_ox d = ε_ox and C_s W = ε_s. The inequalities then give, for k > 0,

D(k) > C, D(k) > εk, D(k) < C + εk.

*Lower bound.* Replace D by the larger C + εk. With u = C + εk,

∫₀^(1/λ) k dk/(C + εk)² = (1/ε²) ∫ (u − C)/u² du = (1/ε²)[ln(1 + X) − X/(1 + X)],

where u runs from C to C(1 + X). The last bracket exceeds ln X − 1, because ln(1 + X) > ln X and X/(1 + X) < 1.

*Upper bound.* Let X ≥ 1, so that C/ε ≤ 1/λ. Replace D by the smaller C for k < C/ε, and by the smaller εk above that point:

∫₀^(C/ε) k dk/C² + ∫_(C/ε)^(1/λ) dk/(ε²k) = (1/ε²)(1/2 + ln X).

Multiplying both bounds by q²N/(2π) gives (3). Dividing (3) by [q²N/(2πε²)] ln X leaves 1 + δ/ln X. This tends to 1 for X → ∞ because δ stays bounded, which proves (4).

**Step 4: the mean carrier density**

Let n₀ be the electron density per area at the mean surface potential. Where the potential deviates by Δ, premise 7 gives n = n₀ exp(qΔ/k_BT). Put u = Δ/σ and s = qσ/(k_BT). The Gaussian average is

⟨n⟩/n₀ = ∫ du exp(su − u²/2)/√(2π), over all u.

Completing the square, su − u²/2 = s²/2 − (u − s)²/2. The remaining Gaussian integrates to 1, so the result is exp(s²/2), which is (5). The rise and fall of ψ are equally likely, but the exponential weights the rise more strongly.

The same mean density belongs to a uniform interface whose surface potential is higher by qσ²/(2k_BT).

**Consequences**

- σ² is proportional to N. With the other parameters fixed, doubling N doubles the exponent in (5) and so squares the factor ⟨n⟩/n₀.
- A thinner dielectric lowers σ at fixed N and fixed other parameters. The term k coth(kd) grows as d falls, so D(k) grows and the integral (6) shrinks.
- A larger C_it also lowers σ at fixed N, since it raises D(k) at each k.
- By the lower bound in (3), σ² grows without limit when λ → 0 at fixed C, or when C → 0 at fixed λ. The length λ cuts off the near field of the charges, and C/ε cuts off the long waves.

**Numerical illustration: an InGaAs/Al₂O₃ model stack**

The dielectric is 5 nm thick and the temperature is 300 K. The remaining parameters are assumed values of a model stack:

- relative permittivities 14 for the semiconductor and 9 for the dielectric
- depletion width W = 50 nm
- trap density D_it = 10¹² cm⁻² eV⁻¹
- fixed charges of total density N = 5 × 10¹¹ cm⁻²
- lateral resolution λ = 1 nm

The capacitances per area are

C_ox = 0.0159 F/m², C_s = 0.00248 F/m², C_it = 0.00160 F/m²,

with the sum C = 0.0200 F/m². The length ε/C is 10.2 nm, so X = 10.2 and ln X = 2.32. The prefactor in (3) has the square root

√[q²N/(2πε²)] = 22.2 mV.

The logarithmic formula (4) then gives σ = 33.8 mV.

For the full integral (6), put t = kε/C. It becomes

σ² = [q²N/(2πε²)] J, J = ∫₀^X t dt / [D(tC/ε)/C]².

Numerical integration gives J = 2.19, hence δ = J − ln X = −0.128, which lies within the bounds of (3). The standard deviation is

σ = 32.9 mV.

With k_BT/q = 25.9 mV, the ratio qσ/(k_BT) is 1.27. Under the Gaussian premise, (5) yields

⟨n⟩/n₀ = 2.24.

The logarithmic value of σ would give 2.35. In this model the random charges thus raise the mean weak-inversion density as much as a uniform increase of the surface potential by qσ²/(2k_BT) = 20.9 mV.